\section*{How does the electron-to-hole gate-current ratio of n- and p-channel MOSFETs depend on oxide thickness?}

\textbf{Question.} I am comparing an n-channel and a p-channel Ge transistor with the same Al$_2$O$_3$ thickness $t$. In the first, conduction-band electrons of the inversion layer tunnel to the gate, with current density $J_{\mathrm{ECB}}$. In the second, valence-band holes do, with current density $J_{\mathrm{HVB}}$. I bias both to the same inversion charge and the same small oxide voltage. Does the thickness then cancel from $J_{\mathrm{ECB}}/J_{\mathrm{HVB}}$? And is it enough to know which carrier sees the higher barrier? I would like to see the prefactor as well as the exponent.

\bigskip
\textbf{Answer.} The thickness does not cancel unless two products of mass and barrier height are equal, and the barrier heights alone do not decide the outcome. With the premises below,
\begin{equation}
\ln\frac{J_{\mathrm{ECB}}}{J_{\mathrm{HVB}}}
=\frac{2t}{\hbar}\left[\sqrt{2m_h\varphi_v}-\sqrt{2m_e\varphi_c}\right]+\ln P ,
\label{main}
\end{equation}
where $P$ does not depend on $t$. Here $m_e$ and $m_h$ are the tunnelling masses in the oxide, and $\varphi_c$ and $\varphi_v$ are the electron and hole barriers. The derivation also yields $P$.

\subsection*{Premises and conventions}

\begin{enumerate}
\item The channel fills $x<0$, the oxide $0<x<t$ and the metal gate $x>t$. The elementary charge $q$ is positive. $V\ge 0$ is the magnitude of the oxide voltage. The gate is positive relative to the channel surface in the n-channel device and negative in the p-channel device, so that in both the barrier falls by $qV$ towards the gate.
\item Hole energies are counted downwards. An index $i=e,h$ names the carrier, with $\Phi_e=\varphi_c$ and $\Phi_h=\varphi_v$. Each barrier is measured at $x=0$, from the band edge of the channel to that of the oxide.
\item Each carrier moves along $x$ in one parabolic band, with mass $M_i$ in the channel and $m_i$ in the oxide. Energy of motion parallel to the interface is left out. The wave function $\psi$ and the quotient of $\psi'$ and the local mass are continuous at both interfaces. In the gate the carrier is an outgoing wave of speed $v$, the same for electrons and holes.
\item The oxide and its interfaces hold no charge. The depletion charge lies deeper than the inversion layer. Both devices have the same permittivities $\varepsilon_{\mathrm{ox}}$ and $\varepsilon_s$.
\item The gate has states ready to receive the carriers and sends none back. The source and drain replace what is lost, so the inversion charge stays constant.
\item Tunnelling is weak, $e^{-2\kappa_i t}\ll1$ with $\kappa_i=\sqrt{2m_i\Phi_i}/\hbar$. The voltage is small and the occupied levels lie near the band edge, in the sense made explicit in steps 2 and 5.
\end{enumerate}

\subsection*{Step 1: equal voltage and charge give equal mean force}

Let $Q$ and $Q_d$ be the magnitudes of the inversion and depletion charge per area. Gauss's law at the oxide interface gives
\begin{equation}
\frac{\varepsilon_{\mathrm{ox}}V}{t}=Q+Q_d .
\label{gauss}
\end{equation}
Two devices with the same $V$, $t$ and $Q$ therefore have the same $Q_d$.

Let $\rho(x)$ be the magnitude of the inversion-charge density. Gauss's law inside the channel gives the force that drives a carrier towards the oxide:
\begin{equation}
F(x)=\frac{q}{\varepsilon_s}\left[Q_d+n(x)\right],\qquad
n(x)=\int_{-\infty}^{x}\rho(x')\,dx' .
\end{equation}
Average this force over the inversion charge. Since $\rho=n'$, $n(-\infty)=0$ and $n(0)=Q$,
\begin{equation}
\bar F=\frac1Q\int_{-\infty}^{0}\rho F\,dx
=\frac{q}{\varepsilon_s}\left[Q_d+\frac1Q\int_{-\infty}^{0}n\,n'\,dx\right]
=\frac{q}{\varepsilon_s}\left(Q_d+\frac Q2\right).
\label{force}
\end{equation}
The shape of $\rho$ has dropped out. Electrons and holes may be distributed differently, yet $\bar F$ is the same for both.

\subsection*{Step 2: the mean force fixes the wave function at the oxide}

I drop the carrier index for a moment. Take a level with real wave function $\chi$ and energy $E$ above the band edge at the channel surface. In the channel
\begin{equation}
-\frac{\hbar^2}{2M}\chi''+(U-E)\chi=0,\qquad U(0)=0,\qquad U'=-F .
\end{equation}
Multiplication by $2\chi'$ gives
\begin{equation}
-\frac{\hbar^2}{2M}\left(\chi'^2\right)'+(U-E)\left(\chi^2\right)'=0 .
\end{equation}
Integrate from $-\infty$ to $0$, the second term by parts. The wave function vanishes deep in the channel, so
\begin{equation}
\frac{\hbar^2}{2M}\chi'(0^-)^2+E\,\chi(0)^2=\int_{-\infty}^{0}F\chi^2\,dx\equiv F_\chi .
\label{virial}
\end{equation}

For weak tunnelling and a small voltage, the wave function on the oxide side of the interface falls as $e^{-kx}$, with $\hbar^2k^2/(2m)=\Phi-E$. Continuity of $\psi'$ divided by the mass gives $\chi'(0^-)=-(M/m)\,k\,\chi(0)$. Inserting this in \eqref{virial},
\begin{equation}
\chi(0)^2\left[\frac Mm(\Phi-E)+E\right]=F_\chi .
\label{amplitudefull}
\end{equation}
When $E/\Phi$ and $mE/(M\Phi)$ are both small, this becomes
\begin{equation}
\chi(0)^2=\frac{m}{M}\,\frac{F_\chi}{\Phi}.
\label{amplitude}
\end{equation}
The normalisation is $\int_{-\infty}^{0}\chi^2dx=1$. It omits the part $\chi(0)^2/(2k)$ in the oxide, which is taken to be small compared with 1.

\subsection*{Step 3: passage through the oxide into the gate}

To leading order in the small voltage, the oxide wave function is
\begin{equation}
\psi(x)=A e^{-\kappa x}+B e^{\kappa x}.
\end{equation}
Write $a=Ae^{-\kappa t}$ and $b=Be^{\kappa t}$ for the two parts at the gate, $C$ for the amplitude of the outgoing wave there, and
\begin{equation}
s=\frac{\hbar\kappa}{m},\qquad s^2=\frac{2\Phi}{m}.
\label{speed}
\end{equation}
The quantity $s$ has the dimension of a speed. The matching conditions at $x=t$ are
\begin{equation}
a+b=C,\qquad s(b-a)=ivC .
\end{equation}
Subtracting the second, divided by $s$, from the first gives $a=\tfrac12C(1-iv/s)$. Adding them gives $b=\tfrac12C(1+iv/s)$. Hence
\begin{equation}
|C|^2=\frac{4s^2}{s^2+v^2}\,|A|^2e^{-2\kappa t},
\qquad |B|=|A|e^{-2\kappa t}.
\label{gate}
\end{equation}
The second relation shows that the growing part changes the amplitude at $x=0$ by a relative amount of order $e^{-2\kappa t}$. By the premise of weak tunnelling, $|A|^2=\chi(0)^2$.

The outgoing probability flux is $v|C|^2$. For a state normalised to one carrier it is the escape rate $\Gamma$. With \eqref{amplitude} and \eqref{gate},
\begin{equation}
\Gamma=v\,\frac{4s^2}{s^2+v^2}\,\frac{m}{M}\frac{F_\chi}{\Phi}\,e^{-2\kappa t}.
\end{equation}
Equation \eqref{speed} gives $m/\Phi=2/s^2$, and the factor $s^2$ cancels:
\begin{equation}
\Gamma=\frac{8vF_\chi}{M(s^2+v^2)}\,e^{-2\kappa t}.
\label{rate}
\end{equation}

\subsection*{Step 4: current and ratio}

Let level $j$ hold the charge $Q_j$ per area, with $\sum_jQ_j=Q$ and $\rho=\sum_jQ_j\chi_j^2$. The current density is $J=\sum_jQ_j\Gamma_j$. In \eqref{rate} only $F_\chi$ differs from level to level, and by the definition of $\bar F$
\begin{equation}
\sum_jQ_j\int_{-\infty}^{0}F\chi_j^2\,dx=\int_{-\infty}^{0}\rho F\,dx=Q\bar F .
\end{equation}
The magnitude of the current density of carrier $i$ is therefore
\begin{equation}
J_i=\frac{8v\,Q\bar F}{M_i\left(s_i^2+v^2\right)}\,e^{-2\kappa_it}.
\label{current}
\end{equation}

Step 1 showed that $Q$ and $\bar F$ are common to the two devices. They cancel from the ratio, and so does the factor $8v$:
\begin{equation}
\frac{J_{\mathrm{ECB}}}{J_{\mathrm{HVB}}}=P\,e^{2(\kappa_h-\kappa_e)t},
\qquad
P=\frac{M_h}{M_e}\;
\frac{2\varphi_v/m_h+v^2}{2\varphi_c/m_e+v^2}.
\label{ratio}
\end{equation}
Taking the logarithm and inserting $\kappa_i=\sqrt{2m_i\Phi_i}/\hbar$ gives \eqref{main}.

The dependence on thickness, at fixed masses and barriers, follows from
\begin{equation}
\frac{d}{dt}\ln\frac{J_{\mathrm{ECB}}}{J_{\mathrm{HVB}}}=2(\kappa_h-\kappa_e).
\end{equation}
There are three cases.
\begin{itemize}
\item If $m_h\varphi_v>m_e\varphi_c$, the ratio grows exponentially with thickness.
\item If $m_h\varphi_v=m_e\varphi_c$, the ratio equals $P$ and the thickness cancels.
\item If $m_h\varphi_v<m_e\varphi_c$, the trend reverses and the ratio falls exponentially with thickness.
\end{itemize}
Reversal of the trend does not by itself make the hole current the larger one, because $P$ may exceed 1. In the third case with $P>1$, the hole current is larger once
\begin{equation}
t>\frac{\ln P}{2(\kappa_e-\kappa_h)} .
\label{cross}
\end{equation}

\subsection*{Step 5: what ``small'' means for the voltage}

Let a carrier have energy $E_i$ above the band edge at the surface, and let the barrier fall linearly by $qV$ across the oxide. The WKB exponent is then
\begin{equation}
\frac2\hbar\int_0^t\sqrt{2m_i\left(\Phi_i-E_i-qV\frac xt\right)}\,dx
\simeq2\kappa_it-\delta_i,
\qquad
\delta_i=\frac{\kappa_it}{\Phi_i}\left(E_i+\frac{qV}{2}\right).
\label{delta}
\end{equation}
The right side follows from $\sqrt{1-z}\simeq1-z/2$ for small $z$ and from the mean value $\tfrac12$ of $x/t$. The condition for dropping the voltage and the level energy from the exponent is $\delta_i\ll1$. This is stricter than $qV\ll\Phi_i$ when $\kappa_it>2$, because the thickness multiplies the shift.

Both $\delta_e$ and $\delta_h$ are positive and raise their currents. The logarithm of the ratio shifts by $\delta_e-\delta_h$, whose magnitude is at most the larger of the two.

\subsection*{Numerical illustration: Al$_2$O$_3$ on Ge}

Take $t=$ 2 nm and $V=$ 0.01 V in both devices. The band gap of Ge is 0.66 eV at 300 K (compiled value, Wing 2021). The remaining inputs are assumed parameters of a model gate stack, with $m_0$ the free-electron mass:
\begin{itemize}
\item oxide band gap 6.6 eV and electron barrier $\varphi_c=$ 2.2 eV;
\item oxide masses $m_e=$ 0.25 $m_0$ and $m_h=$ 0.4 $m_0$;
\item channel masses $M_e=$ 0.2 $m_0$ and $M_h=$ 0.25 $m_0$;
\item gate speed $v=$ 1000 km/s;
\item level energies $E_i$ up to 0.03 eV.
\end{itemize}

The gap of the oxide is the sum of the electron barrier, the gap of Ge and the hole barrier. The hole barrier is therefore
\begin{equation}
\varphi_v=E_{g,\mathrm{ox}}-E_{g,\mathrm{Ge}}-\varphi_c ,
\end{equation}
which is 3.74 eV.

The decay constants are $\kappa_e=$ 3.80 nm$^{-1}$ and $\kappa_h=$ 6.27 nm$^{-1}$. The exponential part of the logarithm, $2(\kappa_h-\kappa_e)t$, is 9.87. The prefactor from \eqref{ratio} is $P=$ 1.31, which adds $\ln P=$ 0.269. The sum is 10.1, so the model's electron current exceeds its hole current by a factor of 2.52 × 10⁴.

With the same masses and barriers and a thickness of 3 nm, the factor becomes 3.51 × 10⁶. The added thickness has multiplied the ratio by 139.

For the voltage condition, set both level energies to their assumed upper value. At the thickness of 2 nm, equation \eqref{delta} gives $\delta_e=$ 0.121 and $\delta_h=$ 0.117. To first order, the larger of these bounds the shift of the logarithm caused by the voltage and the level energies in the exponent.

The trend reverses if the hole mass in the oxide lies below
\begin{equation}
m_h^{*}=m_e\frac{\varphi_c}{\varphi_v},
\end{equation}
here 0.147 $m_0$. To see the reversal, replace the hole mass by an assumed 0.1 $m_0$ and keep all other inputs. Including the changed prefactor, the ratio is then 0.301 at 2 nm and 0.0793 at 3 nm. The hole current is now the larger one, although the hole barrier is still higher than the electron barrier. The product of mass and barrier height sets the direction of the thickness dependence.